**Electron subcycling with an averaged charge density**

The program tests a one-dimensional periodic particle-in-cell scheme in which $N$ electron steps $h=H/N$ accompany one ion step $H$, and the ions are kicked once by the substep-averaged electron density. Here $\mu$ is the electron-to-ion mass ratio and $\omega_{pe}$ the plasma frequency. It asserts that the single kick equals $N$ separate kicks on held ions, that momentum balances, and that the averaged density carries the full electron charge, with relative tolerances of $10^{-8}$ or tighter; the errors found are at rounding level. It also asserts agreement of the particle code with the discrete cold-wave formula, its $1/N^2$ coefficient, and the resonant growth found with $\mu=0.05$. For a warm argon plasma at $\omega_{pe}H=2$, successive changes of the ion acceleration shrink by factors close to 4 as $N$ doubles. At fixed $h$, the rms change of the long-time mean ion acceleration between $N=1$ and $N=20$ is about $2\times10^{-5}$ of its rms value at $N=1$. An end-of-step snapshot in place of the average gives a first-step acceleration about 2.6 times too large and breaks the momentum balance. Collisions, wall loss and other omitted effects are sized from rough inputs, not simulated.

## Program and output

```python
"""Electron subcycling in a periodic 1D electrostatic particle-in-cell model.

Result under test: N electron substeps h = H/N per ion step H, followed by ONE
ion kick from the substep-averaged electron density, conserve charge and
momentum for every N and equal N separate kicks on held ions. At fixed H the
ion acceleration converges as 1/N^2. Narrow resonances in H remain.

Internal units: Debye length, 1/omega_pe, mean density n0.
mu = electron mass / ion mass; xe, ve = electrons; xi, vi = ions;
E' = n_i - n_e; electron acceleration = -E; ion acceleration = mu*E.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, fsolve
from scipy.special import ndtri, wofz

cells, per_cell = 64, 256          # cell width is one Debye length
count = cells * per_cell
k1 = 2 * np.pi / cells
wave_numbers = 2 * np.pi * np.fft.rfftfreq(cells)


def spline(x):
    """Quadratic-spline nodes and weights on the periodic grid."""
    near = np.floor(x + 0.5).astype(np.int64)
    d = x - near
    nodes = [(near + s) % cells for s in (-1, 0, 1)]
    return nodes, [0.5 * (0.5 - d)**2, 0.75 - d**2, 0.5 * (0.5 + d)**2]


def deposit(sp):
    return sum(np.bincount(n, w, minlength=cells) for n, w in zip(*sp)) / per_cell


def gather(E, sp):
    return sum(w * E[n] for n, w in zip(*sp))


def field(rho):
    spectrum = np.fft.rfft(rho)
    out = np.zeros_like(spectrum)
    out[1:-1] = -1j * spectrum[1:-1] / wave_numbers[1:-1]
    return np.fft.irfft(out, cells)


def ion_kick(x_mid, electron_density, H, mu):
    sp = spline(x_mid)
    return mu * H * gather(field(deposit(sp) - electron_density), sp)


def macro_step(xe, ve, xi, vi, H, N, mu, separate=False):
    """One ion step; 'separate' sums N individual ion kicks instead."""
    h = H / N
    xi = xi + 0.5 * H * vi
    ion_sp = spline(xi)
    ni = deposit(ion_sp)
    mean_ne = np.zeros(cells)
    kick = np.zeros_like(vi)
    for _ in range(N):
        xe = xe + 0.5 * h * ve
        sp = spline(xe)
        ne = deposit(sp)
        mean_ne += ne / N
        E = field(ni - ne)
        ve = ve - h * gather(E, sp)
        if separate:
            kick += mu * h * gather(E, ion_sp)
        xe = xe + 0.5 * h * ve
    if not separate:
        kick = mu * H * gather(field(ni - mean_ne), ion_sp)
    vi = vi + kick
    return xe, ve, xi + 0.5 * H * vi, vi, kick, mean_ne


def radical_inverse(base):
    index, value, scale = np.arange(count), np.zeros(count), 1.0 / base
    while index.any():
        value += scale * (index % base)
        index = index // base
        scale /= base
    return value + 0.5 / count


# ---------- physical inputs (rough values of a low-pressure argon discharge)
n0, Te_eV, Ti_eV = 1e16, 3.0, 0.05
ion_mass = 39.948 * sc.atomic_mass - sc.m_e
mu = sc.m_e / ion_mass
omega_pe = np.sqrt(n0 * sc.e**2 / (sc.epsilon_0 * sc.m_e))
debye = np.sqrt(sc.epsilon_0 * Te_eV / (n0 * sc.e))
acc_unit = mu * debye * omega_pe**2
H = 2.0
H_s = H / omega_pe
print(f"electron density {n0:.1e} m^-3; Te {Te_eV:.2f} eV; Ti {Ti_eV:.2f} eV")
print(f"ion/electron mass ratio {1/mu:.1f}")
print(f"plasma frequency {omega_pe:.4e} rad/s; Debye length {debye*1e3:.4f} mm")
print(f"period length {cells*debye*1e3:.3f} mm; cells {cells}; per species {count}")
print(f"ion step H {H_s*1e9:.4f} ns; omega_pe H {H:.2f}")

# ---------- random state: deferred kick, momentum, snapshot failure
rng = np.random.default_rng(4)
xe, xi = rng.random((2, count)) * cells
ve, vi = rng.normal(size=count), np.zeros(count)
one = macro_step(xe, ve, xi, vi, H, 16, mu)
many = macro_step(xe, ve, xi, vi, H, 16, mu, separate=True)
deferral_error = np.max(abs(one[4] - many[4])) / np.max(abs(many[4]))
electron_impulse = np.sum(one[1] - ve)
momentum_error = abs(electron_impulse + np.sum(one[4]) / mu) / abs(electron_impulse)
snap = ion_kick(xi, deposit(spline(one[0])), H, mu)
snap_momentum = abs(electron_impulse + np.sum(snap) / mu) / abs(electron_impulse)
assert deferral_error < 1e-10 and momentum_error < 1e-8
assert snap_momentum > 1e-3
print(f"deferred vs separate kicks, max relative difference {deferral_error:.1e}")
print(f"momentum mismatch / electron impulse: average {momentum_error:.1e}, "
      f"snapshot {snap_momentum:.3f}")

# ---------- cold wave: discrete formula and its 1/N^2 coefficient
x0 = (np.arange(count) + 0.5) / per_cell
shape = np.sin(k1 * x0)
A = 1e-3
xe, rest = x0 + A * shape, np.zeros(count)
sp = spline(xe)
E = field(deposit(spline(x0)) - deposit(sp))
w = np.sqrt(2 * np.mean(gather(E, sp) * shape) / A)
assert abs(w - 1) < 0.01


def discrete(h):
    """Phase per substep and effective impedance frequency."""
    return np.arccos(1 - 0.5 * (w * h)**2), w / np.sqrt(1 - 0.25 * (w * h)**2)


print(f"cold wave frequency on grid {w:.6f} omega_pe; amplitude {A:.1e} Debye")
limit = w * np.sin(w * H) / H
print(f"cold wave: ion acceleration/(mu A omega_pe^2), N->infinity {limit:.6f}")
for N in (4, 8, 16, 32):
    out = macro_step(xe, rest, x0, rest, H, N, mu)
    measured = 2 * np.mean(out[4] * shape) / (H * mu * A)
    phase, w_eff = discrete(H / N)
    formula = w_eff * np.sin(N * phase) / H
    assert abs(measured - formula) < 1e-5
    print(f"  N {N:2d}: particle code {measured:.6f}, formula {formula:.6f}")
theta = w * H
leading = w / H * (theta / N)**2 * (np.sin(theta) / 8 + theta * np.cos(theta) / 24)
assert abs((measured - limit) / leading - 1) < 0.02
print(f"  N {N}: shift from limit {measured-limit:.4e}, leading law {leading:.4e}")

H_alias = 2 * np.pi / w
out = macro_step(xe, rest, x0, rest, H_alias, 64, mu)
alias_mean = 2 * np.mean(out[4] * shape) / (H_alias * mu * A)
snap = ion_kick(x0, deposit(spline(out[0])), H_alias, mu)
alias_snap = 2 * np.mean(snap * shape) / (H_alias * mu * A)
assert abs(alias_mean) < 0.01 and abs(alias_snap - 1) < 0.02
print(f"full-period ion step, same units: average {alias_mean:.5f}, "
      f"snapshot {alias_snap:.5f}")

# ---------- resonance, with a light ion so that growth shows quickly
mu_test, N_test, steps = 0.05, 20, 30


def window_centre(step):
    phase, w_eff = discrete(step / N_test)
    return N_test * phase + np.arctan(0.5 * mu_test * step * w_eff) - np.pi


H_res = brentq(window_centre, 2.0, 3.5)
a_res = 0.5 * mu_test * H_res * discrete(H_res / N_test)[1]


def relative_amplitudes(step):
    state, history = (xe, rest, x0, rest), []
    for _ in range(steps):
        state = macro_step(*state, step, N_test, mu_test)[:4]
        history.append(2 * np.mean((state[0] - state[2]) * shape) / A)
    return np.array(history)


grown = relative_amplitudes(H_res)
n = np.arange(1, steps + 1)
predicted = (-1.0)**n * np.cosh(n * np.arcsinh(a_res))
assert np.max(abs(grown / predicted - 1)) < 0.01
bounded = np.max(abs(relative_amplitudes(0.9 * H_res)))
assert bounded < 1.01
print(f"resonance test: mu {mu_test}, N {N_test}, omega_pe H {H_res:.5f}")
print(f"  amplitude ratio after {steps} ion steps: code {abs(grown[-1]):.4f}, "
      f"formula {abs(predicted[-1]):.4f}")
print(f"  H reduced by 10 percent: largest amplitude ratio {bounded:.4f}")

# ---------- warm argon plasma with a density modulation
epsilon = 0.2
u = (np.arange(count) + 0.5) / per_cell
xw = u.copy()
for _ in range(30):
    xw -= (xw + epsilon / k1 * np.sin(k1 * xw) - u) / (1 + epsilon * np.cos(k1 * xw))
ve0 = ndtri(radical_inverse(2))
vi0 = np.sqrt(mu * Ti_eV / Te_eV) * ndtri(radical_inverse(3))
ambipolar = epsilon * k1 * np.sin(k1 * xw) / (1 + epsilon * np.cos(k1 * xw))


def ratio_to_ambipolar(acceleration):
    return np.sum(acceleration * ambipolar) / (mu * np.sum(ambipolar**2))


print(f"warm plasma: modulation {epsilon:.2f}; rms ambipolar ion acceleration "
      f"{acc_unit*np.sqrt(np.mean(ambipolar**2)):.4e} m/s^2")
print("fixed H: N, omega_pe h, rms ion acc (m/s^2), ratio to ambipolar, charge error")
ratios, charge_errors = [], []
for N in (4, 8, 16, 32, 64):
    out = macro_step(xw, ve0, xw, vi0, H, N, mu)
    acceleration = out[4] / H
    ratios.append(ratio_to_ambipolar(acceleration))
    charge_errors.append(abs(np.sum(out[5]) * per_cell / count - 1))
    rms = np.sqrt(np.mean(acceleration**2)) / mu * acc_unit
    print(f"  {N:2d} {H/N:.5f} {rms:.6e} {ratios[-1]:.6f} {charge_errors[-1]:.1e}")
assert max(charge_errors) < 1e-12
changes = np.diff(ratios)
orders = changes[:-1] / changes[1:]
assert np.all((orders[1:] > 3) & (orders[1:] < 5))
print("  successive changes shrink by factors " + ", ".join(f"{q:.3f}" for q in orders))
estimate = 1 - np.sin(H) / H
assert abs(ratios[-1] - estimate) < 0.03
snap = ion_kick(xw + 0.5 * H * vi0, deposit(spline(out[0])), H, mu)
snap_ratio = ratio_to_ambipolar(snap / H)
assert abs(snap_ratio / ratios[-1] - 1) > 0.5
print(f"  simple oscillator estimate {estimate:.4f}; snapshot ratio {snap_ratio:.4f}")

h_fixed, duration = 0.1, 60.0
print(f"fixed omega_pe h {h_fixed}, duration {duration/omega_pe*1e9:.3f} ns:")
reference = None
for N in (1, 5, 20):
    state = (xw, ve0, xw, vi0)
    for _ in range(round(duration / (N * h_fixed))):
        state = macro_step(*state, N * h_fixed, N, mu)[:4]
    mean_acc = (state[3] - vi0) / duration
    if reference is None:
        reference = mean_acc
    change = np.sqrt(np.mean((mean_acc - reference)**2) / np.mean(reference**2))
    long_ratio = ratio_to_ambipolar(mean_acc)
    assert change < 0.03 and abs(long_ratio - 1) < 0.05
    print(f"  N {N:2d}: ratio to ambipolar {long_ratio:.6f}, "
          f"rms change from N=1 {change:.2e}, pushes {0.5*(1+1/N):.3f}")

# ---------- absorbing slab, field-free: wall charge needs the same average
x, v, absorbed, N = xw.copy(), ve0.copy(), 0, 20
gap_mean = wall_mean = 0.0
for _ in range(N):
    for half in range(2):
        x = x + 0.5 * H / N * v
        inside = (x > 0) & (x < cells)
        absorbed += np.count_nonzero(~inside)
        x, v = x[inside], v[inside]
        if half == 0:
            gap_mean += np.sum(deposit(spline(x))) * per_cell / N
            wall_mean += absorbed / N
ledger = abs((gap_mean + wall_mean) / count - 1)
wrong_ledger = (gap_mean + absorbed) / count - 1
assert ledger < 1e-12 and wrong_ledger > 1e-3
print(f"absorbing slab charge error: averaged wall {ledger:.1e}, "
      f"end-of-step wall {wrong_ledger:.4f}")

# ---------- argon resonance and the Landau damping of the mode that meets it
def dispersion(unknowns):
    k, gamma = unknowns
    zeta = (np.pi / H + 1j * gamma) / (np.sqrt(2) * k)
    value = 1 + (1 + zeta * 1j * np.sqrt(np.pi) * wofz(zeta)) / k**2
    return [value.real, value.imag]


k_res, gamma_res = fsolve(dispersion, [0.62, -0.28])
assert max(abs(np.array(dispersion([k_res, gamma_res])))) < 1e-8
assert -gamma_res > 100 * mu / 2
print(f"argon cold resonance: growth rate {0.5*mu*omega_pe:.3e} s^-1, "
      f"growth time {2/(mu*omega_pe)*1e6:.2f} us")
print(f"warm mode at omega H = pi: k Debye {k_res:.4f}, "
      f"Landau damping {-gamma_res*omega_pe:.3e} s^-1")

# ---------- size of neglected effects, from rough inputs
pressure_mtorr, gas_K, sigma_e, sigma_i = 10.0, 300.0, 1e-19, 1e-18
gap_m, fast_eV, drive_hz = 0.05, 100.0, 13.56e6
gas = pressure_mtorr * 1e-3 * sc.torr / (sc.k * gas_K)
nu_e = gas * sigma_e * np.sqrt(8 * sc.e * Te_eV / (np.pi * sc.m_e))
nu_i = gas * sigma_i * np.sqrt(8 * sc.e * Ti_eV / (np.pi * ion_mass))
loss = 2 * 0.6 * np.sqrt(sc.e * Te_eV / ion_mass) * H_s / gap_m
fast_e = np.sqrt(2 * sc.e * fast_eV / sc.m_e) * H_s / 20 / debye
fast_i = np.sqrt(2 * sc.e * fast_eV / ion_mass) * H_s / debye
print(f"gas {pressure_mtorr:.0f} mTorr, {gas_K:.0f} K; rough cross sections "
      f"e {sigma_e:.0e}, ion {sigma_i:.0e} m^2")
print(f"collisions per ion step: electron {nu_e*H_s:.2e}, ion {nu_i*H_s:.2e}")
print(f"electron collision frequency {nu_e:.2e} s^-1")
print(f"{drive_hz/1e6:.2f} MHz drive phase per ion step "
      f"{2*np.pi*drive_hz*H_s:.4f} rad")
print(f"wall loss fraction per ion step, {gap_m*100:.0f} cm gap: {loss:.2e}")
print(f"{fast_eV:.0f} eV particle travel in cells: electron per substep (N=20) "
      f"{fast_e:.3f}, ion per H {fast_i:.3f}")
print("checks complete")
```

Output:

```
electron density 1.0e+16 m^-3; Te 3.00 eV; Ti 0.05 eV
ion/electron mass ratio 72819.7
plasma frequency 5.6415e+09 rad/s; Debye length 0.1288 mm
period length 8.241 mm; cells 64; per species 16384
ion step H 0.3545 ns; omega_pe H 2.00
deferred vs separate kicks, max relative difference 4.8e-15
momentum mismatch / electron impulse: average 2.9e-15, snapshot 1.561
cold wave frequency on grid 0.998796 omega_pe; amplitude 1.0e-03 Debye
cold wave: ion acceleration/(mu A omega_pe^2), N->infinity 0.454600
  N  4: particle code 0.464804, formula 0.464804
  N  8: particle code 0.457090, formula 0.457090
  N 16: particle code 0.455219, formula 0.455219
  N 32: particle code 0.454755, formula 0.454755
  N 32: shift from limit 1.5446e-04, leading law 1.5439e-04
full-period ion step, same units: average 0.00040, snapshot 0.99759
resonance test: mu 0.05, N 20, omega_pe H 3.06566
  amplitude ratio after 30 ion steps: code 5.0420, formula 5.0421
  H reduced by 10 percent: largest amplitude ratio 0.9976
warm plasma: modulation 0.20; rms ambipolar ion acceleration 7.8530e+08 m/s^2
fixed H: N, omega_pe h, rms ion acc (m/s^2), ratio to ambipolar, charge error
   4 0.50000 4.199908e+08 0.533721 0.0e+00
   8 0.25000 4.174566e+08 0.530572 0.0e+00
  16 0.12500 4.168234e+08 0.529784 0.0e+00
  32 0.06250 4.166659e+08 0.529586 1.1e-16
  64 0.03125 4.166266e+08 0.529537 1.1e-16
  successive changes shrink by factors 3.995, 3.999, 4.003
  simple oscillator estimate 0.5454; snapshot ratio 1.3812
fixed omega_pe h 0.1, duration 10.636 ns:
  N  1: ratio to ambipolar 0.973760, rms change from N=1 0.00e+00, pushes 1.000
  N  5: ratio to ambipolar 0.973761, rms change from N=1 3.54e-07, pushes 0.600
  N 20: ratio to ambipolar 0.973765, rms change from N=1 2.05e-05, pushes 0.525
absorbing slab charge error: averaged wall 0.0e+00, end-of-step wall 0.0152
argon cold resonance: growth rate 3.874e+04 s^-1, growth time 25.82 us
warm mode at omega H = pi: k Debye 0.6194, Landau damping 1.624e+09 s^-1
gas 10 mTorr, 300 K; rough cross sections e 1e-19, ion 1e-18 m^2
collisions per ion step: electron 1.32e-02, ion 6.33e-05
electron collision frequency 3.73e+07 s^-1
13.56 MHz drive phase per ion step 0.0302 rad
wall loss fraction per ion step, 5 cm gap: 2.29e-05
100 eV particle travel in cells: electron per substep (N=20) 0.816, ion per H 0.061
checks complete
```
